# What low-frequency subtraction removes from a charge-pumping current

A model transistor leaks 1.00 nA. Pulsed at 1 MHz, it draws a substrate current of 4.04 nA; pulsed at 100 kHz, it draws 1.36 nA. If the low-frequency reading is taken for the leakage, the difference, 2.68 nA, should be the current through traps. The trap current at 1 MHz is in fact 3.04 nA. The missing 0.36 nA is recombination at 100 kHz, which the subtraction has removed together with the leakage.

## The counter-example

In charge pumping, the gate is pulsed between inversion and accumulation. A trap captures an electron from the channel in the high phase and a hole from the substrate in the low phase. Each such pair carries one charge \(q\) through the substrate contact. For gate area \(A\) and frequency \(f\),

\[
I(f)=I_{\rm leak}+qAf\,N(f),
\]

where \(N(f)\) is the number of pairs recombined per cycle and per unit area. For now \(I_{\rm leak}\) is constant. The belief to be tested is that \(I(f_H)-I(f_L)\) equals \(qAf_HN(f_H)\).

**One trap.** Let the high phase last \(DT\) and the low phase \((1-D)T\), with \(T=1/f\). Let \(\tau_n\) and \(\tau_p\) be the electron and hole capture times, and define \(a=DT/\tau_n\), \(b=(1-D)T/\tau_p\). If the occupancy is \(g_0\) before the high phase and \(g_1\) after it, periodicity requires

\[
1-g_1=(1-g_0)e^{-a},\qquad g_0=g_1e^{-b}.
\]

Inserting the second equation in the first gives \(g_1=(1-e^{-a})/(1-e^{-a-b})\). The pairs recombined per cycle are

\[
P=g_1-g_0=\frac{(1-e^{-a})(1-e^{-b})}{1-e^{-a-b}} .
\]

With \(\mathcal A=1-e^{-a}\) and \(\mathcal B=1-e^{-b}\), the denominator is \(1-(1-\mathcal A)(1-\mathcal B)=\mathcal A+\mathcal B-\mathcal A\mathcal B\). Hence \(1/P=1/\mathcal A+1/\mathcal B-1\). Since \(1/(1-e^{-a})=\tfrac12[1+\coth(a/2)]\),

\[
\frac1P=\frac12\left[\coth\frac a2+\coth\frac b2\right].\tag{1}
\]

For \(D=\tfrac12\) and \(\tau_n=\tau_p=\tau\), this becomes \(P=\tanh(T/4\tau)\).

**Border traps.** Let oxide traps have uniform volume density \(n_t\), and let carriers reach depth \(x\) by tunnelling, so that \(\tau=\tau_0e^{x/\lambda}\). Put \(u=u_0e^{-x/\lambda}\), with \(u_0=T/4\tau_0\). Then \(dx=-\lambda\,du/u\), and, if the oxide is thicker than the depth reached,

\[
N_{\rm bt}=n_t\int_0^\infty\tanh(u_0e^{-x/\lambda})\,dx
=n_t\lambda\int_0^{u_0}\frac{\tanh u}{u}\,du .
\]

Integration by parts for \(u_0\gg1\) gives \(\ln u_0-K\) for the last integral, with \(K=\int_0^\infty\ln u\,\operatorname{sech}^2u\,du\). To find \(K\), expand \(\operatorname{sech}^2u=4\sum_{k\ge1}(-1)^{k-1}k\,e^{-2ku}\). For \(s>0\),

\[
\int_0^\infty u^s\operatorname{sech}^2u\,du=2^{1-s}\,\Gamma(1+s)\,\eta(s),\qquad \eta(s)=\sum_{k\ge1}\frac{(-1)^{k-1}}{k^s}.
\]

Averaging neighbouring terms gives \(\eta(s)=\tfrac12+\tfrac12\sum(-1)^{k-1}[k^{-s}-(k+1)^{-s}]\), which still converges at \(s=0\). Thus \(\eta(0)=\tfrac12\), and

\[
\eta'(0)=\tfrac12\ln\left(\frac21\cdot\frac23\cdot\frac43\cdot\frac45\cdots\right)=\tfrac12\ln\frac\pi2
\]

by Wallis's product. The integral equals 1 at \(s=0\), so \(K\) is its logarithmic derivative there: \(K=-\ln2-\gamma+\ln(\pi/2)=\ln(\pi/4)-\gamma\), where \(\gamma\) is Euler's constant. Therefore

\[
N_{\rm bt}(f)=n_t\lambda\,\ln\frac{e^\gamma}{\pi f\tau_0}.\tag{2}
\]

The factor multiplying \(n_t\) is an effective response depth. Take \(\lambda=0.07\) nm, \(\tau_0=10^{-10}\) s and \(n_t=2\times10^{18}\) cm⁻³, so that \(n_t\lambda=1.40\times10^{10}\) cm⁻². The depth is 0.605 nm at 1 MHz and 0.766 nm at 100 kHz, in an oxide of 2.2 nm. The border traps contribute \(1.210\times10^{11}\) and \(1.532\times10^{11}\) cm⁻².

**Interface traps.** These capture fast enough for \(P=1\), but a trap near a band edge emits its carrier back during a pulse edge and is not counted. At energy \(E\) above midgap, the electron emission rate is \(v\sigma n_ie^{E/kT}\), with thermal velocity \(v\), cross-section \(\sigma\) and intrinsic density \(n_i\). Emission acts while the gate passes between threshold \(V_T\) and flat band \(V_{FB}\). For a pulse from −1.4 to 0.8 V, \(V_T=0.3\) V, \(V_{FB}=-0.8\) V and 20 ns edges,

\[
t_{\rm em}=20\ {\rm ns}\times\frac{1.1}{2.2}=10\ {\rm ns}.
\]

With \(\epsilon=v\sigma n_it_{\rm em}\ll1\), the upper half of the gap contributes

\[
\int_0^\infty e^{-\epsilon e^{E/kT}}dE=kT\int_\epsilon^\infty\frac{e^{-z}}z\,dz\simeq kT\left(\ln\frac1\epsilon-\gamma\right).
\]

Hole emission does the same in the lower half, so the window is \(W=2kT[\ln(1/\epsilon)-\gamma]\). For \(v=10^7\) cm/s, \(\sigma=10^{-15}\) cm² and \(n_i=10^{10}\) cm⁻³, \(\epsilon=10^{-6}\). At 300 K, \(W=0.684\) eV. A density \(D_{it}=10^{11}\) cm⁻² eV⁻¹ gives \(N_{it}=6.84\times10^{10}\) cm⁻². The edges are held at 20 ns, so this number is the same at both frequencies.

**The subtraction.** The totals are \(N(f_H)=1.894\times10^{11}\) and \(N(f_L)=2.217\times10^{11}\) cm⁻². With \(A=10\times1\) µm² \(=10^{-7}\) cm², the trap currents \(qAfN\) are 3.035 and 0.355 nA. Adding the leakage gives the opening readings; taken as leakage, the low-frequency one is 35.5 % too high. Of the subtracted trap current, 14.5 % comes from the excess of \(N(f_L)\) over \(N(f_H)\), that is, from the fuller response of slow traps at 100 kHz.

Dividing the current difference by \(qAf_H\) gives \(N_A=1.673\times10^{11}\) cm⁻², 11.7 % below \(N(f_H)\). Dividing by \(qA(f_H-f_L)\) gives \(N_B=1.859\times10^{11}\) cm⁻², 1.9 % below. The second divisor repairs most of the error, but not all of it.

The loss is uneven in depth. The subtraction removes the fraction \(f_LP_L/(f_HP_H)\) of a trap's current at \(f_H\), where \(P_H\) and \(P_L\) are its pairs per cycle at the two frequencies:

| Depth (nm) | \(P_H\) | \(P_L\) | Removed |
|---|---|---|---|
| 0.3 | 1.000 | 1.000 | 10.0 % |
| 0.6 | 0.441 | 1.000 | 22.7 % |
| 0.7 | 0.113 | 0.813 | 71.9 % |
| 0.8 | 0.027 | 0.265 | 97.6 % |

With \(r=f_H/f_L\) and \(z=1/(4f_H\tau)\), this fraction is \(\tanh(rz)/(r\tanh z)\). Its logarithmic derivative is

\[
\frac1z\left[\frac{2rz}{\sinh2rz}-\frac{2z}{\sinh2z}\right]<0,
\]

because \(y/\sinh y\) falls with \(y\). Slower traps have smaller \(z\), so the fraction rises from \(1/r\) for fast traps towards 1 for slow ones. The difference signal is weighted towards shallow traps.

## The general statement and its proof

Consider independent traps with any distribution of \(\tau_n\) and \(\tau_p\), exchanging carriers with the substrate side alone. Keep pulse levels, duty and emission window fixed, neglect the capture time lost during the edges, and let the leakage be constant. Then the subtraction removes \(I_{\rm leak}+qAf_LN(f_L)\), and the two estimates are

\[
N_A=N(f_H)-\frac{N(f_L)}r,\qquad
N_B=N(f_H)-\frac{N(f_L)-N(f_H)}{r-1},\tag{3}
\]

with \(0\le N_B\le N(f_H)\).

The first formula is the current difference divided by \(qAf_H\). For the second, write \(f_HN(f_H)=(f_H-f_L)N(f_H)+f_LN(f_H)\), subtract \(f_LN(f_L)\), and divide by \(f_H-f_L\).

For the upper bound, note that \(a\) and \(b\) grow with \(T\), while coth falls. By (1), \(P\) therefore rises with \(T\), so \(N(f_L)\ge N(f_H)\) and \(N_B\le N(f_H)\).

For the lower bound, multiply (1) by \(T\), with \(z_1=a/2\) and \(z_2=b/2\):

\[
\frac1{fP}=\frac{\tau_n}{D}\,z_1\coth z_1+\frac{\tau_p}{1-D}\,z_2\coth z_2.\tag{4}
\]

The derivative of \(z\coth z\) is \((\tfrac12\sinh2z-z)/\sinh^2z>0\). The right side thus grows with \(T\), so \(fP\) rises with frequency. Summed over traps, \(f_HN(f_H)\ge f_LN(f_L)\), and \(N_B\ge0\).

Two limits show what the belief needs. If every trap responds fully at both frequencies, \(N\) is constant and \(N_B\) is right, although trap current has still been subtracted. If \(f_L\to0\), a finite number of traps gives \(f_LN(f_L)\to0\), because \(P\le1\); then leakage alone is removed.

## Traps that look like leakage

For a trap too slow for either frequency, \(z_1,z_2\to0\) and \(z\coth z\to1\). Equation (4) becomes

\[
fP\to\frac{D(1-D)}{D\tau_p+(1-D)\tau_n}.
\]

The recombination rate no longer depends on frequency: a shorter period gives less capture per cycle but more cycles per second. A sheet of \(10^{12}\) traps per cm² at a depth of 1.0 nm in the example carries 25.03 pA at both frequencies if the edges cost no capture time. In that limit, no choice of frequencies within this range separates it from leakage. With the 20 ns edges, the gate spends 20 ns of each period between \(V_T\) and \(V_{FB}\), where nothing is captured. The current is then 2.0 % lower at 1 MHz and 0.2 % lower at 100 kHz, so such traps alone would give a slightly negative \(N_B\).

## How large the remaining error is

Inserting (2) into (3) gives

\[
N(f_H)-N_B=n_t\lambda\,\frac{\ln r}{r-1}.\tag{5}
\]

For \(r=10\) this is \(1.40\times10^{10}\times2.303/9=3.58\times10^9\) cm⁻². With \(f_H\) held at 1 MHz, lowering \(f_L\) to 10 kHz reduces the loss of \(N_B\) to 0.34 % of \(N(f_H)\), and that of \(N_A\) to 1.3 %. Raising \(f_L\) to 500 kHz increases them to 5.1 % and 52.6 %. As \(r\to1\), the loss of \(N_B\) tends to \(n_t\lambda\): the estimate becomes the slope \(d(fN)/df=N-n_t\lambda\).

A third frequency can correct (5) if the logarithmic law holds. Let \(N_{B1}\) and \(N_{B2}\) be the estimates from two ratios \(r_1,r_2\) with the same \(f_H\), and let \(\ell_i=\ln r_i/(r_i-1)\). From \(N_{Bi}=N(f_H)-n_t\lambda\ell_i\), eliminating \(n_t\lambda\) gives

\[
N(f_H)=\frac{\ell_1N_{B2}-\ell_2N_{B1}}{\ell_1-\ell_2}.
\]

With low frequencies of 300 and 100 kHz and independent noise of 0.1 % in each reading, linear error propagation gives an uncertainty of \(3.3\times10^8\) cm⁻², against \(3.0\times10^8\) for \(N_B\) from 1 MHz and 100 kHz. The added noise is small here. The result includes the slow traps that belong to the uniform distribution. Current from an excess of slow traps, such as the sheet above, is still assigned almost entirely to leakage.

## Leakage that survives the subtraction

With fixed edges of duration \(t_e\) and 50 % duty at half height, each flat part lasts \(T/2-t_e\). If the leakage density is \(J_l\) at the low level, \(J_h\) at the high level and \(\langle J\rangle\) on average over an edge, its time average is

\[
\frac{J_l+J_h}2+f\,t_e\,(2\langle J\rangle-J_l-J_h).
\]

The second term is proportional to \(f\), like charge pumping, and enters \(N_B\) as an apparent density \(t_e(2\langle J\rangle-J_l-J_h)/q\). Let \(J\) fall from \(2\times10^{-2}\) A/cm² at −1.4 V as \(e^{-(V+1.4\,{\rm V})/0.3\,{\rm V}}\). This gives the 1.00 nA used above. Over the 2.2 V swing, \(\langle J\rangle\simeq J_l\times0.3/2.2\), and the apparent density is \(-1.8\times10^9\) cm⁻², half the size of the loss (5). Being negative, it lowers \(N_B\) further and so adds to that loss.

Edges that scale with the period make the leakage average independent of \(f\), since the waveform keeps its shape. But then \(t_{\rm em}\propto T\), and the window is wider at \(f_H\) by \(2kT\ln r\). With 20 ns edges at 1 MHz, this shifts \(N_B\) by \(+2kTD_{it}\ln r/(r-1)=+1.3\times10^9\) cm⁻².

## The model beside a real transistor

The parameters are rough values for an n-channel silicon transistor with a thin SiO₂ gate oxide. Both trap densities are high for a good fresh thermal oxide and suit a degraded one better; by (5), ten times fewer border traps give a tenth of the absolute loss. Read as \(1/(v\sigma n)\), the chosen \(\tau_0\) means a surface carrier density of only \(10^{18}\) cm⁻³; classical electrostatics at these pulse levels gives about \(7\times10^{19}\) cm⁻³ and \(\tau_0\approx1.5\times10^{-12}\) s, which by (2) moves the response depths about 0.3 nm deeper and leaves (5) unchanged. The leakage is also high: a WKB estimate of direct tunnelling through 2.2 nm at −1.4 V with a 3.1 eV barrier gives about \(10^{-4}\) A/cm² for a mass of 0.5 and \(1.5\times10^{-3}\) A/cm² for 0.4, so \(2\times10^{-2}\) A/cm² stands for a degraded or thinner oxide, and the apparent density from the edges scales with it. Several neglected effects were sized by integrating over depth with Simpson's rule:

- **Unequal tunnelling lengths.** Barriers of 3.1 and 4.6 eV and a mass of half the free-electron mass give \(\lambda=\hbar/(2\sqrt{2m\phi})=0.078\) nm for electrons and 0.064 nm for holes. The loss of \(N_B\) becomes \(3.3\times10^9\) cm⁻². The three-frequency formula, no longer exact, errs by \(1\times10^7\) cm⁻².
- **Slower emission from deeper traps.** The energy window then widens with depth by \(2kTx/\lambda\). If emission acts only during the edges, it does so up to the full gap of 1.12 eV; with \(n_t\) counting the full gap, \(N(f_H)\) falls to \(1.67\times10^{11}\) cm⁻² and the loss stays near \(3.6\times10^9\). Emission also acts on the flat parts, however, and it outruns capture beyond \(kT\ln[1/(v\sigma n_i\tau_0)]=0.48\) eV from midgap at every depth, since both rates carry the same tunnelling factor. The window then stops near 0.90 eV, \(N(f_H)\) is \(1.59\times10^{11}\) cm⁻² and the loss \(2.9\times10^9\). With the shorter capture time of about \(1.5\times10^{-12}\) s the window reaches 1.09 eV and the loss is \(3.5\times10^9\).
- **Exchange with the gate.** At a rate \(\tau_0^{-1}e^{-(t_{ox}-x)/\lambda}\), where \(t_{ox}\) is the oxide thickness, filling traps in the low phase and emptying them in the high phase, it leaves the loss unchanged to three digits; acting in one phase only, it shifts the loss by 0.2 %.

The assumption most open to doubt is that depth alone sets the capture time. Thermally activated capture spreads the times of traps at one depth, so the depths in the table could not be read literally. The bounds following (3) would remain if each trap had only two states and captured in a single step. They need not hold for capture through an intermediate state: if that state relaxes back in the low phase without taking a hole from the substrate, short pulses rarely complete the capture, and \(fP\) can fall with frequency. If the traps were spread evenly in \(\ln\tau\), their density per unit of \(\ln\tau\) would replace \(n_t\lambda\) in (5), and the loss would change in proportion.

Numbers in the example were calculated in double precision.
